# Why some oxide traps still switch near 4 K

An oxide trap that captures an electron shifts the equilibrium positions of the surrounding nuclei. Classical Marcus theory lets the electron transfer only when thermal motion carries the nuclei to the crossing of the two energy curves. For a trap level near the Fermi level this crossing lies above the bottom of the well, so the rate vanishes on cooling. In quantum mechanics the vibrational ground states of the two displaced wells overlap, and the rate levels off. For a trap level at the Fermi level and one harmonic mode, capture and emission both tend to

$$R\to\frac{\Gamma}{2}e^{-S},\qquad R^{\rm cl}\to\frac{\Gamma}{2}\sqrt{\frac{\pi k_BT}{\lambda}}\;e^{-\lambda/4k_BT}\qquad(T\to0).$$

Here $\Gamma$ is the purely electronic rate, $\lambda$ the relaxation energy, $\omega$ the phonon energy and $S=\lambda/\omega$ the Huang–Rhys factor. For a trap 1 nm inside SiO2 with $\lambda=1$ eV and $\omega=0.06$ eV, the quantum rate at 4.2 K is 2.4 s⁻¹ and the Marcus rate about $10^{-294}$ s⁻¹.

Two conditions limit the statement. The level must lie within a few $k_BT$ of the Fermi level, or the trap stays in one state. And $S$ must be small enough for $e^{-S}$ to leave an observable time; otherwise the trap appears frozen.

## Model and golden rule

The algebra uses atomic units, $\hbar=1$: $\omega$ is an energy, and a rate in s⁻¹ follows on division by $\hbar$. One mode of mass $m$ and coordinate $Q$ has the potentials

$$U_0=\tfrac12m\omega^2Q^2,\qquad U_1=E_t+\tfrac12m\omega^2(Q-d)^2$$

for the empty and filled trap. Then $\lambda=\tfrac12m\omega^2d^2$ and $S=\tfrac12m\omega d^2$. The zero-point energies are equal, so $E_t$ is the level for a transition between vibrational ground states.

The reservoir is an inversion layer with constant density of states $\rho$, at first taken as wide in energy. The coupling $V$ is weak and independent of $Q$ (Condon approximation), and one spin state is counted. If capture raises the phonon number by $p$, energy conservation requires an electron at $E=E_t+p\omega$. The golden rule gives

$$R_c=2\pi|V|^2\rho\int dE\,f(E)\sum_pW_p\,\delta(E-E_t-p\omega)=\Gamma\sum_pW_p\,f(E_t+p\omega),$$

with $\Gamma=2\pi|V|^2\rho$, $f$ the Fermi function, and $W_p$ the thermally averaged squared overlap of vibrational states. The electron continuum integrates the delta functions, so the line needs no artificial broadening. For emission the wells exchange roles. They are mirror images, so the $W_p$ are the same:

$$R_e=\Gamma\sum_pW_p\,[1-f(E_t-p\omega)].$$

## The line shape

Let $N=a^\dagger a$ count phonons in the empty well, and let $D(\alpha)=e^{\alpha a^\dagger-\alpha^*a}$ be the displacement operator. The number operator of the filled well is $N'=D(g)ND^\dagger(g)$ with $g=\sqrt S$. The generating function of the weights is

$$G(\theta)=\sum_pW_pe^{ip\theta}=\langle e^{-i\theta N}e^{i\theta N'}\rangle=\langle D(ge^{-i\theta})D(-g)\rangle,$$

because $e^{-i\theta N}a^\dagger e^{i\theta N}=a^\dagger e^{-i\theta}$. The product rule $D(\alpha)D(\beta)=e^{(\alpha\beta^*-\alpha^*\beta)/2}D(\alpha+\beta)$ yields a phase $e^{iS\sin\theta}$ and one displacement $\gamma=g(e^{-i\theta}-1)$, with $|\gamma|^2=2S(1-\cos\theta)$.

The thermal state, with mean phonon number $n$, is a mixture of coherent states $|z\rangle$ with weight $e^{-|z|^2/n}/(\pi n)$. The weight does not depend on the phase of $z$, so the mixture is diagonal in the phonon number. Its number distribution then confirms the statement:

$$\int_0^\infty\frac{du}{n}e^{-u/n}\frac{e^{-u}u^k}{k!}=\frac{n^k}{(n+1)^{k+1}},$$

which is the Boltzmann distribution. In a coherent state $\langle z|D(\gamma)|z\rangle=e^{-|\gamma|^2/2}e^{\gamma z^*-\gamma^*z}$, and the Gaussian average of the last factor is $e^{-n|\gamma|^2}$. Therefore

$$G(\theta)=\exp[-S(2n+1)+S(n+1)e^{i\theta}+Sne^{-i\theta}].$$

The derivatives of $\ln G$ at $\theta=0$ give a mean phonon number $S$ and a variance $S(2n+1)$.

Let $\beta=1/k_BT$ and $x=\beta\omega/2$. Then $n=e^{-x}/(2\sinh x)$, $n+1=e^x/(2\sinh x)$ and $2n+1=\coth x$. The last two terms in the exponent become $(S/2\sinh x)(t+1/t)$ with $t=e^{x+i\theta}$. The Bessel expansion $e^{z(t+1/t)/2}=\sum_pI_p(z)t^p$ then gives

$$W_p=e^{-S\coth x}\,e^{px}\,I_p(z),\qquad z=\frac{S}{\sinh x}.$$

## Capture and emission rates

Let $\Delta=E_F-E_t$. The thermal factor $e^{px}$ combines with the Fermi function:

$$\frac{e^{\beta p\omega/2}}{e^{\beta(p\omega-\Delta)}+1}=\frac{e^{\beta\Delta/2}}{2\cosh[\beta(p\omega-\Delta)/2]}.$$

Hence

$$R_c=\frac{\Gamma}{2}e^{\beta\Delta/2}e^{-S\coth x}\sum_p\frac{I_p(z)}{\cosh[\beta(p\omega-\Delta)/2]}.$$

For emission, $1-f(E_t-p\omega)=1/(1+e^{\beta(p\omega+\Delta)})$. The same step gives the prefactor $e^{-\beta\Delta/2}$ and $\cosh[\beta(p\omega+\Delta)/2]$. Relabelling $p\to-p$, with $I_{-p}=I_p$, recovers the capture sum, so $R_e=R_ce^{-\beta\Delta}$. This is detailed balance.

At $\Delta=0$, use $\coth x-1/\sinh x=\tanh(x/2)$:

$$R=\frac{\Gamma}{2}\,e^{-S\tanh(\omega/4k_BT)}\sum_p\frac{e^{-z}I_p(z)}{\cosh px}.$$

Since $\sum_pe^{-z}I_p(z)=1$, the sum lies between 0 and 1 and acts as a prefactor. The exponent runs from $-\lambda/4k_BT$ when hot to $-S$ when cold. On cooling $z\to0$, only $p=0$ survives, and $R\to\Gamma e^{-S}/2$. The factor 1/2 is the Fermi occupation at the trap level.

## Why this is nuclear tunnelling

The ground-state wave functions are proportional to $e^{-m\omega Q^2/2}$ and $e^{-m\omega(Q-d)^2/2}$. Completing the square, their product is proportional to

$$e^{-m\omega d^2/4}\,e^{-m\omega(Q-d/2)^2}.$$

The normalized overlap is $e^{-m\omega d^2/4}=e^{-S/2}$, and its square is $e^{-S}$. The product is centred at $d/2$, under the crossing. The classical turning points of the two ground states are at $Q=\ell$ and $Q=d-\ell$, with $\ell=1/\sqrt{m\omega}$. The share of the overlap from between them, where both motions are classically forbidden, is ${\rm erf}(d/2\ell-1)$. Here $d/\ell=\sqrt{2S}=5.77$, and the share is 99%.

The semiclassical exponent agrees. At the energy of the well bottoms, with $E_t$ subtracted from $U_1$, the momentum under the barrier is $m\omega Q$ up to $d/2$ and mirrors itself beyond. The exponent of the probability is

$$2\int_0^d\sqrt{2m\min(U_0,U_1-E_t)}\,dQ=4\int_0^{d/2}m\omega Q\,dQ=\tfrac12m\omega d^2=S.$$

The dependence on mass separates the two mechanisms. Hold the spring constant, $d$ and $\Gamma$ fixed and double $m$. Then $\lambda$ is unchanged, $\omega$ falls by $\sqrt2$ and $S$ grows by $\sqrt2$. The cold rate changes by $e^{-0.414\times16.67}=1.0\times10^{-3}$. The Marcus rate does not contain $m$.

## The classical rate and where it vanishes

For classical nuclei the electron must match the vertical gap $U_1-U_0=E_t+\lambda-m\omega^2dQ$. Since $Q$ has variance $k_BT/m\omega^2$, the gap is Gaussian with mean $E_t+\lambda$ and variance $m\omega^2d^2k_BT=2\lambda k_BT$. This is also the hot limit of the quantum variance $\lambda\omega\coth x$. With $y=E-E_t$,

$$R_c^{\rm cl}=\Gamma\int dy\,\frac{1}{e^{\beta(y-\Delta)}+1}\,\frac{e^{-(\lambda-y)^2/4\lambda k_BT}}{\sqrt{4\pi\lambda k_BT}}.$$

At $\Delta=0$ expand the square. The cross term $e^{y/2k_BT}$ turns the Fermi function into $1/[2\cosh(y/2k_BT)]$:

$$R^{\rm cl}=\frac{\Gamma}{2}\frac{e^{-\lambda/4k_BT}}{\sqrt{4\pi\lambda k_BT}}\int dy\,\frac{e^{-y^2/4\lambda k_BT}}{\cosh(y/2k_BT)}.$$

For $k_BT\ll\lambda$ the hyperbolic cosine confines $y$ to a few $k_BT$, where the Gaussian is nearly 1. The integral is then $2\pi k_BT$, which gives the classical law stated at the start.

With the level below the Fermi level, $0\le\Delta<\lambda$, the cold integrand peaks at $y=\Delta$ and the barrier is $(\lambda-\Delta)^2/4\lambda$. At $\Delta=\lambda$ the barrier is gone, and classical capture from a wide reservoir stays at $\Gamma/2$ however cold the device is. Fast capture at 4 K into a level far below the Fermi level is therefore no proof of nuclear tunnelling. For a trap 1 nm deep with $\lambda=1$ eV, going from $\Delta=0$ to $\Delta=\lambda$ through the potential drop in the oxide alone would take a field change of 10 MV/cm. The rise of $E_F$ against the silicon band edge supplies part of the shift, but the change adds to the field already present in inversion, and the total stays near the breakdown field of SiO2. The case thus concerns levels that already lie deep.

## How large: a trap 1 nm from the silicon

The parameters are rough typical values: $\lambda=1$ eV, $\omega=0.06$ eV and an oxygen-like mode mass of 16 u. They give $S=1/0.06=16.67$, $e^{-S}=5.78\times10^{-8}$ and $d=0.38$ Å, against a zero-point amplitude of 0.047 Å (root mean square).

The electronic rate is modelled as an attempt rate of $10^{13}$ s⁻¹ times the transmission $e^{-2\kappa s}$, where $s$ is the trap depth and $\kappa=\sqrt{2m_{\rm ox}\phi}$. A barrier $\phi=3.1$ eV and a tunnelling mass of 0.42 electron masses give a transmission of $8.36\times10^{-6}$, so $\Gamma/\hbar=8.36\times10^7$ s⁻¹. At 4.2 K

$$R=\tfrac12\,(8.36\times10^7)(5.78\times10^{-8})\ {\rm s^{-1}}=2.4\ {\rm s^{-1}},$$

a mean dwell time of 0.41 s in each state. The table compares the full quantum sum with numerical integration of the Marcus formula, for $\Delta=0$ and fixed $\Gamma$.

| $T$ (K) | Quantum (s⁻¹) | Marcus (s⁻¹) |
|---:|---:|---:|
| 4.2 | 2.4 | $10^{-294}$ |
| 77 | 2.5 | $2.6\times10^{-10}$ |
| 150 | 15 | 0.032 |
| 300 | 2100 | 710 |

At 300 K the quantum rate is still 2.9 times the classical one. The exponents are 8.71 and 9.67, which accounts for a factor 2.6; the prefactors supply the rest. At 4.2 K they are 16.67 and 691. The attempt rate cancels in these ratios but not in the dwell times.

**When the plateau ends.** For small $n$, the $p=0$ term of $R$ is $\tfrac12\Gamma e^{-S}(1-2Sn)(1+S^2n)$, from $I_0(z)\simeq1+z^2/4$ and $z^2/4\simeq S^2n$. For $p=\pm1$, $I_1\simeq S\sqrt n$ and $1/\cosh x\simeq2\sqrt n$, so each term adds $2Sn$ inside the bracket. Terms with larger $|p|$ are of higher order in $n$. To first order

$$R=\frac{\Gamma}{2}e^{-S}\,[1+S(S+2)n].$$

The rate doubles when $n=1/[S(S+2)]$, that is at

$$k_BT=\frac{\omega}{\ln[1+S(S+2)]},$$

which is 121 K here; the full sum gives 118 K. The factor $S(S+2)=311$ explains why the plateau ends far below the temperature $\omega/k_B$.

**Which traps freeze.** With $\lambda=2$ eV and all else fixed, $S=33.3$ and the dwell time is $7\times10^6$ s, about 12 weeks. To see switching within a time $t$ one needs roughly $S<\ln(\Gamma t/2\hbar)$. For $t=1000$ s this is $\ln(4.18\times10^{10})=24.5$, or $\lambda<1.5$ eV at this depth and phonon energy.

**How narrow the bias window is.** Detailed balance gives a 10:1 ratio of dwell times at $\Delta=k_BT\ln10=8.3\times10^{-4}$ eV. Capture then runs at 4.4 s⁻¹ and emission at 0.44 s⁻¹. For a trap 1 nm deep, the potential drop across the oxide alone shifts the level that far for a field change of $8.3\times10^{-3}$ MV/cm. This is an upper bound: the same bias adds electrons and raises $E_F$ against the silicon band edge, so a smaller change suffices.

**Capture under larger bias.** At $T=0$ the generating function gives $W_p=e^{-S}S^p/p!$ for $p\ge0$. Once $\Delta>\omega$, capture can release one phonon, at the rate $\Gamma Se^{-S}/\hbar=81$ s⁻¹, while emission is frozen out. The reservoir must hold an electron at $E_t+p\omega$. At a sheet density of $5\times10^{12}$ cm⁻² (two valleys, in-plane mass 0.19 electron masses) the Fermi level lies only 0.0315 eV above the subband bottom at 4.2 K. For $\Delta$ between 0.0315 and 0.06 eV the single-mode model therefore has no line within the occupied band and gives no capture at $T=0$. The one-phonon line is lost in the same way above 0.0915 eV. These edges hold at fixed sheet density, that is for traps of different level at one bias, and a gap then precedes each new phonon line. Raising $\Delta$ by bias also fills the band, which moves the edges up and closes the gaps once the occupied band is wider than $\omega$, near $9.5\times10^{12}$ cm⁻². Softer modes would supply lines in these gaps, so they should not be read as a device prediction.

## What the model leaves out

**Soft modes.** With several independent modes the overlaps multiply, so the exponents add: $S=\sum_i\lambda_i/\omega_i$. Moving 5% of $\lambda$ into a 0.015 eV mode gives $S=15.83+3.33=19.17$. The cold rate falls by a factor 0.08 and the dwell time rises to 5 s. The plateau also ends earlier, because the soft mode is excited first: the rate doubles at 60 K instead of 118 K. This is the largest of the corrections sized here: a soft mode costs more overlap per unit of relaxation energy.

**Unequal wells.** If the filled well has frequency $r\omega$ at the same $d$, the Gaussian overlap integral gives

$$|\langle0|0'\rangle|^2=\frac{2\sqrt r}{1+r}\exp\left(-\frac{2rS}{1+r}\right).$$

For $r=0.9$ the cold rate rises by a factor 2.4, with $E_t$ redefined to include the change in zero-point energy. Anharmonicity beyond such a change of curvature is not sized.

**Reservoir and barrier.** The stated sheet density implies an oxide field of 2.3 MV/cm (relative permittivity 3.9, depletion charge ignored). Including it in the electron barrier raises $\Gamma$ by a factor 1.25. If only the lowest two-valley subband is filled, its finite bottom multiplies the 300 K Marcus rate by 0.64 and the quantum rate by 0.70, since the lines with $p<0$ fall below the band. At 300 K higher subbands hold a sizeable share of the electrons and the Fermi level lies closer to the subband bottom, so these factors are only indicative. At 4.2 K and $\Delta=0$ it does not matter, since the electron involved sits 87 $k_BT$ above it.

**Spin and lifetime.** If either spin can be captured, the level for equal dwell times shifts by $k_BT\ln2=2.5\times10^{-4}$ eV, a sizeable part of the bias window. The broadening $\Gamma=5.5\times10^{-8}$ eV is far below $k_BT=3.6\times10^{-4}$ eV.

Relaxation energies of real oxide traps are roughly one to a few eV, so the example sits at the favourable end. Real defects couple to many modes and have unequal wells; the variations above move the cold rate by factors of 0.08 and 2.4. The attempt rate is uncertain as well. The dwell time of 0.41 s thus illustrates the chosen parameters and does not predict that of a real trap, whereas the gap to the Marcus rate at 4.2 K is far beyond any of these corrections.

## What to do about it

**Do not extrapolate an Arrhenius fit** from room temperature to cryogenic operation. For a level near the Fermi level, use the line-shape sum; for one mode at $\Delta=0$ the plateau $\tfrac12\Gamma e^{-S}$ suffices when $S(S+2)n$ is much less than 1. With several modes these corrections do not simply add: modes of equal energy act as one mode with their total $S$. The line shape must then include all modes, and soft ones can end the plateau much earlier.

**Do not repair Marcus theory by widening its Gaussian** to the zero-point variance $\lambda\omega$. At $\Delta=0$ and $T\to0$ this gives $\tfrac12\Gamma\,{\rm erfc}(\sqrt{S/2})$, which falls roughly as $e^{-S/2}$. In the example it is 770 times too large. The Gaussian has the correct mean and variance, but the rate samples the far tail, where the true cold line has weight $e^{-S}$ at $p=0$ and none below.

**Measure the temperature dependence before naming the mechanism.** A flat rate at low temperature is not sufficient evidence, because at $\Delta=0$ a trap with $S=0$ has the rate $\Gamma/2$ at every temperature in this model, by electron tunnelling alone. Displaced wells add a thermally activated rise above the plateau. Keep $\Delta$ near zero throughout the sweep by adjusting the gate bias, since both the Fermi level and the bias window change with temperature.

Numerical values quoted here were computed with a short program.
